**Rejection-free kinetic Monte Carlo and the Langmuir coverage**

For N independent sites with filling rate `ka` and emptying rate `kd`, the time-weighted coverage tends to `theta = ka/(ka + kd)`. The program draws exponential waiting times from the total rate `R = ka(N - n) + kd n`, where `n` is the number of filled sites. It asserts agreement with competing exponential clocks, the full configuration generator for four sites, a separate rejection simulation, and the predicted relaxation and statistical errors. For the HF example at 520 K and 0.10 Torr, the simulated coverage is 0.3738 ± 0.0007, against the Langmuir value 0.3734. Averaging over events without time weights gives 0.403 for four sites and very nearly one half for one site. Of four further pressures, the run at 0.03 Torr deviates most, by about 2.8 standard errors, within the asserted limit of 4.5. The program also estimates the effects of dipole repulsion, site-energy spread, desorption-energy error, a second layer and an irreversible reaction, using rough model parameters.

## Numerical check

```python
"""Rejection-free kinetic Monte Carlo for N independent adsorption sites.

Result under test: the time-weighted coverage tends to
    theta = ka / (ka + kd),
where ka is the filling rate of an empty site and kd the emptying rate of a
filled site. The total rate with n filled sites is R = ka*(N-n) + kd*n.
lam = ka + kd is the relaxation rate; x = lam * observation time.
The example is molecular HF on sparse sites, with rough model parameters.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import kstest
from pyscf import gto, scf
from pyscf.data import elements


def run_kmc(ka, kd, sites, duration, seed):
    """Start empty; return event times, filled counts, filled time per site."""
    draw = random.Random(seed).random
    order = list(range(sites))       # the first n entries are the filled sites
    n, t = 0, 0.0
    times, counts = [0.0], [0]
    since, filled_time = [0.0] * sites, [0.0] * sites
    while True:
        rate_ads = ka * (sites - n)
        total = rate_ads + kd * n
        t -= math.log(1.0 - draw()) / total
        if t >= duration:
            break
        if draw() * total < rate_ads:
            pick = n + int(draw() * (sites - n))
            order[n], order[pick] = order[pick], order[n]
            since[order[n]] = t
            n += 1
        else:
            pick = int(draw() * n)
            n -= 1
            order[n], order[pick] = order[pick], order[n]
            filled_time[order[n]] += t - since[order[n]]
        times.append(t)
        counts.append(n)
    for site in order[:n]:
        filled_time[site] += duration - since[site]
    return np.array(times), np.array(counts), np.array(filled_time)


def window_averages(times, counts, duration, edges, sites):
    """Exact time averages of the piecewise constant coverage."""
    knots = np.append(times, duration)
    area = np.concatenate(([0.0], np.cumsum(counts * np.diff(knots))))
    return np.diff(np.interp(edges, knots, area)) / np.diff(edges) / sites


def average_variance(theta, sites, x):
    return 2*theta*(1-theta)/(sites*x) * (1 - (1-math.exp(-x))/x)


def stationary(generator):
    size = len(generator)
    matrix = np.vstack((generator.T, np.ones(size)))
    return np.linalg.lstsq(matrix, np.append(np.zeros(size), 1), rcond=None)[0]


# Rates for the example
temperature = 520.0                  # K
pressure_torr = 0.1
desorption_ev = 0.85
prefactor = 1e13                     # 1/s
capture_nm2 = 0.10
sticking = 1.0
spacing_nm = 1.0
sites = 100
kt = const.k * temperature
kt_ev = kt / const.e
mass_u = elements.MASSES[1] + elements.MASSES[9]
mass = mass_u * const.atomic_mass
pressure = pressure_torr * const.torr
flux = pressure / math.sqrt(2*math.pi*mass*kt)
ka = sticking * flux * capture_nm2 * 1e-18
kd = prefactor * math.exp(-desorption_ev/kt_ev)
lam = ka + kd
theta = ka / lam
k_per_torr = ka / (kd * pressure_torr)

# Flux from the one-dimensional Maxwell velocity distribution
speed = math.sqrt(kt/mass)
moment = quad(lambda v: v*math.exp(-v*v/2)/math.sqrt(2*math.pi), 0, 12)[0]
assert abs(pressure/kt*speed*moment/flux - 1) < 1e-8

# Competing clocks, one for each site, at a fixed configuration
rng = np.random.default_rng(71)
fixed_n, samples = 35, 20000
site_rates = np.array([kd]*fixed_n + [ka]*(sites-fixed_n))
clocks = rng.exponential(size=(samples, sites)) / site_rates
first = clocks.min(axis=1)
adsorbs = clocks.argmin(axis=1) >= fixed_n
total_fixed = ka*(sites-fixed_n) + kd*fixed_n
ads_probability = ka*(sites-fixed_n)/total_fixed
assert kstest(first*total_fixed, "expon").statistic < 0.0145
assert abs(adsorbs.mean() - ads_probability) < 0.018
assert abs(first[adsorbs].mean()-first[~adsorbs].mean())*total_fixed < 0.075

# All configurations of four sites: stationary law and time correlation
small = 4
generator = np.zeros((2**small, 2**small))
for state in range(2**small):
    for site in range(small):
        rate = (kd if state >> site & 1 else ka) / lam
        generator[state, state ^ (1 << site)] += rate
        generator[state, state] -= rate
filled = np.array([bin(state).count("1") for state in range(2**small)])
weights = stationary(generator)
assert abs(weights @ filled/small - theta) < 1e-10
for n in range(small+1):
    binomial = math.comb(small, n)*theta**n*(1-theta)**(small-n)
    assert abs(weights[filled == n].sum() - binomial) < 1e-10
covariance = (weights*filled) @ expm(0.7*generator) @ filled
covariance -= (weights @ filled)**2
assert abs(covariance - small*theta*(1-theta)*math.exp(-0.7)) < 1e-9

# Unweighted average over jumps: stationary vector and simulation
jump = np.zeros((small+1, small+1))
for n in range(small+1):
    total = ka*(small-n) + kd*n
    if n < small:
        jump[n, n+1] = ka*(small-n)/total
    if n > 0:
        jump[n, n-1] = kd*n/total
jump_weights = stationary(jump - np.eye(small+1))
event_formula = theta + (1-2*theta)/(2*small)
assert abs(jump_weights @ np.arange(small+1)/small - event_formula) < 1e-10
small_duration = 20000/lam
st, sc, _ = run_kmc(ka, kd, small, small_duration, 12)
small_time = window_averages(st, sc, small_duration,
                             np.array([0, small_duration]), small)[0]
small_event = sc.mean()/small
assert abs(small_event - event_formula) < 0.014
assert abs(small_time - theta) < 0.012
one_t, one_c, _ = run_kmc(ka, kd, 1, 2000/lam, 13)
assert abs(one_c.mean() - 0.5) < 0.002

# Main run, site-resolved times and block variances
discard, length, blocks = 20, 10000, 400
duration = (discard+length)/lam
times, counts, filled_time = run_kmc(ka, kd, sites, duration, 2024)
edges = (discard + np.linspace(0, length, blocks+1))/lam
edges[-1] = duration
block_means = window_averages(times, counts, duration, edges, sites)
coverage = block_means.mean()
sigma = math.sqrt(average_variance(theta, sites, length))
block_sd = block_means.std(ddof=1)
block_sd_formula = math.sqrt(average_variance(theta, sites, length/blocks))
assert abs(coverage-theta) < 4*sigma
assert abs((block_sd/block_sd_formula)**2 - 1) < 0.30
site_average = filled_time/duration
whole = window_averages(times, counts, duration,
                        np.array([0, duration]), sites)[0]
assert abs(site_average.mean() - whole) < 1e-9
chi_square = np.sum((site_average-theta)**2)
chi_square /= average_variance(theta, 1, lam*duration)
assert 50 < chi_square < 175
dwell = np.diff(np.append(times, duration))
mean_n = np.average(counts, weights=dwell)
variance_n = np.average((counts-mean_n)**2, weights=dwell)
variance_formula = sites*theta*(1-theta)
assert abs(variance_n/variance_formula - 1) < 0.08

# Approach to equilibrium from an empty surface
snapshots, early = [], []
for seed in range(300):
    et, ec, _ = run_kmc(ka, kd, sites, 3/lam, 5000+seed)
    snapshots.append(ec[np.searchsorted(et, 1/lam, side="right")-1]/sites)
    early.append(window_averages(et, ec, 3/lam, np.array([0, 3/lam]), sites)[0])
snapshot_formula = theta*(1-math.exp(-1))
early_formula = theta*(1-(1-math.exp(-3))/3)
assert abs(np.mean(snapshots)-snapshot_formula) < 0.012
assert abs(np.mean(early)-early_formula) < 0.010

# Separate simulation with rejected trials
draw = random.Random(88).random
occupied = [False]*sites
trial_n, accepted, trial_sum = 0, 0, 0
trials, warmup = 300000, 3000
largest = max(ka, kd)
for trial in range(trials+warmup):
    if trial >= warmup:
        trial_sum += trial_n
    site = int(draw()*sites)
    rate = kd if occupied[site] else ka
    if draw()*largest < rate:
        trial_n += -1 if occupied[site] else 1
        occupied[site] = not occupied[site]
        accepted += trial >= warmup
acceptance = accepted/trials
acceptance_formula = 2*min(theta, 1-theta)
assert abs(acceptance-acceptance_formula) < 0.012
assert abs(trial_sum/trials/sites-theta) < 0.008

# Pressure dependence
isotherm = []
for index, p_torr in enumerate((0.01, 0.03, 0.3, 1.0)):
    ka_p = ka*p_torr/pressure_torr
    lam_p = ka_p+kd
    expected = k_per_torr*p_torr/(1+k_per_torr*p_torr)
    end = 1020/lam_p
    pt, pc, _ = run_kmc(ka_p, kd, sites, end, 300+index)
    found = window_averages(pt, pc, end, np.array([20/lam_p, end]), sites)[0]
    error = math.sqrt(average_variance(expected, sites, 1000))
    assert abs(found-expected) < 4.5*error
    isotherm.append((p_torr, found, expected, error))

# Free HF dipole, from the density and from the energy in a weak field
bond_angstrom = 0.917
mol = gto.M(atom=f"H 0 0 0; F 0 0 {bond_angstrom}", basis="aug-cc-pvdz",
            verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
dipole_au = np.linalg.norm(mf.dip_moment(unit="AU", verbose=0))
field, energies = 1e-3, []
core, z_matrix = mf.get_hcore(), mol.intor("int1e_r")[2]
for strength in (field, -field):
    calc = scf.RHF(mol)
    calc.conv_tol = 1e-11
    calc.get_hcore = lambda *args, s=strength: core+s*z_matrix
    electronic = calc.kernel()
    assert calc.converged
    nuclear = mol.atom_charges() @ mol.atom_coords()[:, 2]
    energies.append(electronic-strength*nuclear)
field_dipole = abs((energies[0]-energies[1])/(2*field))
assert abs(field_dipole-dipole_au) < 2e-4
dipole = dipole_au*const.e*const.physical_constants["Bohr radius"][0]
dipole_debye = dipole*const.c/1e-21
distance = spacing_nm*1e-9
coulomb = 1/(4*math.pi*const.epsilon_0)
pair = coulomb*dipole**2/distance**3
arm = 0.01*distance
charges = 2*coulomb*(dipole/arm)**2*(1/distance-1/math.hypot(distance, arm))
assert abs(charges/pair-1) < 2e-4

# Dipole repulsion: all configurations of a periodic 4 by 4 lattice
side, images = 4, 50
shifts = side*np.arange(-images, images+1)
kernel = np.zeros((side, side))
for dx in range(side):
    for dy in range(side):
        r = np.hypot((dx+shifts)[:, None], (dy+shifts)[None, :])
        kernel[dx, dy] = np.sum(r[r > 0]**-3)
points = [(i, j) for i in range(side) for j in range(side)]
coupling = np.array([[kernel[(a[0]-b[0]) % side, (a[1]-b[1]) % side]
                      for b in points] for a in points])
lattice_sum = kernel.sum()
configs = (np.arange(2**16)[:, None] >> np.arange(16) & 1).astype(float)
energy = 0.5*pair/kt*np.sum((configs @ coupling)*configs, axis=1)
number = configs.sum(axis=1)
boltzmann = np.exp(number*math.log(ka/kd)-energy)
theta_repulsion = boltzmann @ number/boltzmann.sum()/16
theta_field = brentq(lambda q: math.log(q/(1-q))-math.log(ka/kd)
                     + lattice_sum*q*pair/kt, 1e-9, 1-1e-9)
assert abs(theta_repulsion-theta_field) < 0.01


# Other neglected effects
def shifted_coverage(shift_ev):
    return 1/(1+kd/ka*math.exp(-shift_ev/kt_ev))


spread_ev = 0.05
theta_spread = quad(lambda z: shifted_coverage(spread_ev*z)
                    * math.exp(-z*z/2)/math.sqrt(2*math.pi), -9, 9)[0]
second_ev = 0.30
second_layer = ka/(prefactor*math.exp(-second_ev/kt_ev))
reaction_rate = 0.01*lam
reaction_barrier = kt_ev*math.log(prefactor/reaction_rate)
# Stationary site with a second emptying channel
reactive = np.array([[-ka, ka], [kd+reaction_rate, -kd-reaction_rate]])/lam
theta_reactive = stationary(reactive)[1]
assert abs(theta_reactive/theta - 1/1.01) < 1e-9

print(f"Temperature: {temperature:.0f} K; kT: {kt_ev:.5f} eV")
print(f"Pressure: {pressure_torr:.2f} Torr; HF mass: {mass_u:.3f} u")
print(f"Desorption energy: {desorption_ev:.2f} eV; prefactor: {prefactor:.1e} 1/s")
print(f"Capture area: {capture_nm2:.2f} nm^2; sticking: {sticking:.1f}")
print(f"Site spacing: {spacing_nm:.1f} nm; number of sites: {sites}")
print(f"Impingement flux: {flux*1e-18:.4e} 1/(nm^2 s)")
print(f"Adsorption rate ka: {ka:.4e} 1/s")
print(f"Desorption rate kd: {kd:.4e} 1/s")
print(f"Relaxation time: {1e6/lam:.3f} microseconds")
print(f"Langmuir constant K: {k_per_torr:.4f} 1/Torr")
print(f"Langmuir coverage: {theta:.5f}")
print(f"Total rate, empty surface: {ka*sites:.4e} 1/s")
print(f"Mean wait, empty surface: {1e6/(ka*sites):.4f} microseconds")
print(f"Total rate at n={fixed_n}: {total_fixed:.4e} 1/s")
print(f"Adsorption probability at n={fixed_n}: formula {ads_probability:.4f}, "
      f"clocks {adsorbs.mean():.4f}")
print(f"Mean wait at n={fixed_n}: formula {1e6/total_fixed:.4f}, "
      f"clocks {1e6*first.mean():.4f} microseconds")
for event in range(1, 4):
    print(f"Main run event {event}: time {1e6*times[event]:.4f} microseconds, "
          f"n={counts[event]}")
print(f"Discarded / averaged time: {discard} / {length} relaxation times")
print(f"Averaged time: {1e3*length/lam:.3f} ms; events in run: {len(times)-1}")
print(f"KMC time-averaged coverage: {coverage:.5f}")
print(f"Predicted standard error: {sigma:.5f}")
print(f"Deviation: {(coverage-theta)/sigma:.2f} standard errors")
print(f"Block length: {length/blocks:.0f} relaxation times; blocks: {blocks}")
print(f"Block standard deviation: KMC {block_sd:.5f}, formula {block_sd_formula:.5f}")
print(f"Variance of n: KMC {variance_n:.3f}, formula {variance_formula:.3f}")
print(f"Site-spread chi-square for {sites} sites: {chi_square:.1f}")
print(f"Coverage after 1 relaxation time: KMC {np.mean(snapshots):.4f}, "
      f"formula {snapshot_formula:.4f}")
print(f"Average over first 3 relaxation times: KMC {np.mean(early):.4f}, "
      f"formula {early_formula:.4f}")
print(f"Four sites, time average: KMC {small_time:.4f}, formula {theta:.4f}")
print(f"Four sites, event average: KMC {small_event:.4f}, formula {event_formula:.4f}")
print(f"One site, event average: KMC {one_c.mean():.4f}")
print(f"Rejection method acceptance: run {acceptance:.4f}, "
      f"formula {acceptance_formula:.4f}")
print(f"Rejection method coverage: {trial_sum/trials/sites:.4f}")
for p_torr, found, expected, error in isotherm:
    print(f"At {p_torr:.2f} Torr: KMC {found:.4f}, Langmuir {expected:.4f}, "
          f"standard error {error:.4f}")
print(f"HF bond length: {bond_angstrom:.3f} angstrom")
print(f"HF dipole, RHF/aug-cc-pVDZ: {dipole_debye:.3f} D")
print(f"Dipole pair repulsion: {1e3*pair/const.e:.3f} meV")
print(f"Dipole lattice sum (finite cutoff): {lattice_sum:.3f}")
print(f"Coverage with repulsion: 4x4 sum {theta_repulsion:.4f}, "
      f"mean field {theta_field:.4f}")
print(f"Coverage with {spread_ev:.2f} eV Gaussian site spread: {theta_spread:.4f}")
print(f"Coverage if desorption energy is 0.05 eV lower: {shifted_coverage(-0.05):.4f}")
print(f"Coverage if desorption energy is 0.05 eV higher: {shifted_coverage(0.05):.4f}")
print(f"Rough second-layer binding: {second_ev:.2f} eV")
print(f"Second-layer to first-layer ratio: {second_layer:.2e}")
print(f"Reaction barrier for about 1% coverage loss: {reaction_barrier:.3f} eV")
print(f"Coverage with that reaction: {theta_reactive:.5f}")
print("all tests passed")
```

Running it gives:

```
Temperature: 520 K; kT: 0.04481 eV
Pressure: 0.10 Torr; HF mass: 20.006 u
Desorption energy: 0.85 eV; prefactor: 1.0e+13 1/s
Capture area: 0.10 nm^2; sticking: 1.0
Site spacing: 1.0 nm; number of sites: 100
Impingement flux: 3.4440e+05 1/(nm^2 s)
Adsorption rate ka: 3.4440e+04 1/s
Desorption rate kd: 5.7796e+04 1/s
Relaxation time: 10.842 microseconds
Langmuir constant K: 5.9588 1/Torr
Langmuir coverage: 0.37339
Total rate, empty surface: 3.4440e+06 1/s
Mean wait, empty surface: 0.2904 microseconds
Total rate at n=35: 4.2615e+06 1/s
Adsorption probability at n=35: formula 0.5253, clocks 0.5279
Mean wait at n=35: formula 0.2347, clocks 0.2336 microseconds
Main run event 1: time 0.1844 microseconds, n=1
Main run event 2: time 0.8140 microseconds, n=2
Main run event 3: time 0.9023 microseconds, n=3
Discarded / averaged time: 20 / 10000 relaxation times
Averaged time: 108.417 ms; events in run: 468400
KMC time-averaged coverage: 0.37381
Predicted standard error: 0.00068
Deviation: 0.63 standard errors
Block length: 25 relaxation times; blocks: 400
Block standard deviation: KMC 0.01419, formula 0.01340
Variance of n: KMC 23.752, formula 23.397
Site-spread chi-square for 100 sites: 98.6
Coverage after 1 relaxation time: KMC 0.2368, formula 0.2360
Average over first 3 relaxation times: KMC 0.2567, formula 0.2551
Four sites, time average: KMC 0.3715, formula 0.3734
Four sites, event average: KMC 0.4035, formula 0.4050
One site, event average: KMC 0.4995
Rejection method acceptance: run 0.7465, formula 0.7468
Rejection method coverage: 0.3730
At 0.01 Torr: KMC 0.0559, Langmuir 0.0562, standard error 0.0010
At 0.03 Torr: KMC 0.1561, Langmuir 0.1517, standard error 0.0016
At 0.30 Torr: KMC 0.6402, Langmuir 0.6413, standard error 0.0021
At 1.00 Torr: KMC 0.8547, Langmuir 0.8563, standard error 0.0016
HF bond length: 0.917 angstrom
HF dipole, RHF/aug-cc-pVDZ: 1.931 D
Dipole pair repulsion: 2.328 meV
Dipole lattice sum (finite cutoff): 9.006
Coverage with repulsion: 4x4 sum 0.3372, mean field 0.3373
Coverage with 0.05 eV Gaussian site spread: 0.3980
Coverage if desorption energy is 0.05 eV lower: 0.1633
Coverage if desorption energy is 0.05 eV higher: 0.6452
Rough second-layer binding: 0.30 eV
Second-layer to first-layer ratio: 2.78e-06
Reaction barrier for about 1% coverage loss: 1.035 eV
Coverage with that reaction: 0.36969
all tests passed
```
